# Smooth Magnetic Susceptibility of the Relativistic Electron Gas from Dirac Landau Levels: test program

```python
# Result under test: the smooth susceptibility of a free Dirac electron gas is
#     chi = alpha * arcsinh(beta) / (6 pi^2)      (Gaussian units)
# Symbols, in units hbar = m = c = 1:
#   beta = Fermi momentum / (m c),  mu = sqrt(1 + beta^2) = chemical potential
#   b = e B (field in units of the critical field), T = temperature (energy)
#   levels E = sqrt(1 + p^2 + 2 n b); n = 0 has half the degeneracy of n >= 1
#   Omega = grand potential per volume; chi = -alpha * d^2 Omega / d b^2
# "Smooth" means b -> 0 at fixed T, followed by T -> 0.
# Only electrons are counted: no Dirac sea, positrons or interaction.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

alpha = const.fine_structure
N_GRID = 2000


def momentum_grid(mu, T):
    """Trapezoid grid on p >= 0 reaching 40 T above mu."""
    p_max = np.sqrt((mu + 40 * T)**2 - 1)
    p = np.linspace(0, p_max, N_GRID + 1)
    w = np.full(p.size, p[1])
    w[0] *= 0.5
    w[-1] *= 0.5
    return p, w


def state_omega(x, mu, T):
    """Grand potential of one state with E^2 = 1 + x."""
    return -T * np.logaddexp(0, (mu - np.sqrt(1 + x)) / T)


def state_number(x, mu, T):
    return expit((mu - np.sqrt(1 + x)) / T)


def field_free(quantity, mu, T):
    p, w = momentum_grid(mu, T)
    return np.sum(w * p**2 * quantity(p**2, mu, T)) / np.pi**2


def level_sum(quantity, b, mu, T, orbital_only=False):
    """Explicit sum over Landau levels of a per-state quantity."""
    p, w = momentum_grid(mu, T)
    n = np.arange(int(p[-1]**2 / (2 * b)) + 2)
    weight = np.ones(n.size)
    if orbital_only:
        x = (2 * n + 1) * b
    else:
        x = 2 * n * b
        weight[0] = 0.5
    per_level = quantity(p[None, :]**2 + x[:, None], mu, T) @ w / np.pi
    return b / np.pi * np.sum(weight * per_level)


def spin_only(b, mu, T):
    """Field acts only through the shift +b or -b of E^2."""
    p, w = momentum_grid(mu, T)
    both = state_omega(p**2 + b, mu, T) + state_omega(p**2 - b, mu, T)
    return np.sum(w * p**2 * both) / (2 * np.pi**2)


def chi_from_levels(b, mu, T):
    """chi/alpha from the level sum, with the b^4 term of Omega removed."""
    zero = field_free(state_omega, mu, T)
    r = [-2 * (level_sum(state_omega, s, mu, T) - zero) / s**2
         for s in (b, b / 2)]
    return (4 * r[1] - r[0]) / 3


def thermal_integral(mu, T):
    """Integral over p >= 0 of f(E)/E by adaptive quadrature."""
    p_f = np.sqrt(mu**2 - 1)
    top = np.sqrt((mu + 40 * T)**2 - 1)

    def integrand(p):
        e = np.sqrt(1 + p * p)
        return expit((mu - e) / T) / e
    return sum(quad(integrand, lo, hi, epsabs=1e-13, epsrel=1e-11,
                    limit=200)[0] for lo, hi in ((0, p_f), (p_f, top)))


# Level sums against the thermal integral and the zero-temperature law
rows = []
for beta in (0.02, 0.1, 1.0, 3.0):
    mu = np.sqrt(1 + beta**2)
    T = 0.03 * beta**2 / mu
    b = T * mu
    from_levels = chi_from_levels(b, mu, T) * 6 * np.pi**2
    thermal = thermal_integral(mu, T)
    cold = np.arcsinh(beta)
    shift = -np.pi**2 * T**2 * mu / (6 * beta**3)
    assert abs(from_levels / thermal - 1) < 1e-4
    assert abs((thermal - cold - shift) / cold) < 1e-4
    rows.append((beta, T, b, from_levels, thermal, cold, shift))

# Nonrelativistic limit: Pauli from the density of states, Landau = -1/3 of it
k_small = rows[0][0]
step = 1e-4 * k_small**2


def density_nonrel(energy):
    return (2 * energy)**1.5 / (3 * np.pi**2)


e_f = k_small**2 / 2
dos = (density_nonrel(e_f + step) - density_nonrel(e_f - step)) / (2 * step)
pauli = dos / 4
landau = -pauli / 3
sum_small = rows[0][3] / (6 * np.pi**2)
# tolerance covers the thermal shift (about 1.5e-3) and beta^2/6
assert abs(sum_small / (pauli + landau) - 1) < 2.5e-3

# Worked case beta = 1: fixed density, and orbital and spin parts
beta = 1.0
mu = np.sqrt(1 + beta**2)
T, b = 0.02, 0.02
omega_zero = field_free(state_omega, mu, T)
omega_field = level_sum(state_omega, b, mu, T)
chi_T = thermal_integral(mu, T) / (6 * np.pi**2)
number = field_free(state_number, mu, T)
mu_b = brentq(lambda m: level_sum(state_number, b, m, T) - number,
              mu - 0.01, mu + 0.01, xtol=1e-14)
helmholtz_change = (level_sum(state_omega, b, mu_b, T) + mu_b * number
                    - omega_zero - mu * number)
chi_fixed_n = -2 * helmholtz_change / b**2
assert abs(chi_fixed_n / chi_T - 1) < 3e-4
orbital = -2 * (level_sum(state_omega, b, mu, T, True) - omega_zero) / b**2
spin = -2 * (spin_only(b, mu, T) - omega_zero) / b**2
assert abs(orbital / chi_T + 0.5) < 1e-3
assert abs(spin / chi_T - 1.5) < 2e-3


# Zero temperature: what remains after the smooth terms is the oscillation
def cold_level(x, mu):
    q = np.sqrt(np.maximum(mu**2 - 1 - x, 0))
    return ((1 + x) * np.arcsinh(q / np.sqrt(1 + x)) - mu * q) / (2 * np.pi)


def cold_omega(b, mu):
    n = np.arange(int((mu**2 - 1) / (2 * b)) + 1)
    f = cold_level(2 * b * n, mu)
    return b / np.pi * (np.sum(f) - 0.5 * f[0])


cold_zero = quad(lambda p: p * p * (np.sqrt(1 + p * p) - mu) / np.pi**2,
                 0, beta, epsabs=1e-14, epsrel=1e-13)[0]
k = np.arange(1, 2001)
fields = np.linspace(0.019, 0.021, 41)
residual = np.array([cold_omega(s, mu) - cold_zero
                     + s**2 * np.arcsinh(beta) / (12 * np.pi**2)
                     for s in fields])
predicted = np.array([s**2.5 / (4 * np.pi**4 * mu) * np.sum(
    k**-2.5 * np.cos(np.pi * k * beta**2 / s - np.pi / 4)) for s in fields])
osc_error = np.max(abs(residual - predicted)) / np.max(abs(predicted))
assert osc_error < 0.03

# Thermally damped oscillation in the second field derivative
b_osc = 0.005
T_osc = 5 * b_osc / (2 * np.pi**2 * mu)
amplitude = beta**4 * b_osc**-1.5 / (4 * np.pi**2 * mu)
damping = 5 / np.sinh(5)
smooth_osc = thermal_integral(mu, T_osc) / (6 * np.pi**2)
db = 1e-6
harm = np.arange(1, 6)
worst = 0.0
largest = 0.0
for s in b_osc + np.linspace(0, 5e-5, 9):
    w0, w1, w2 = [level_sum(state_omega, s + j * db, mu, T_osc)
                  for j in (-1, 0, 1)]
    measured = -(w0 - 2 * w1 + w2) / db**2
    lam = 2 * np.pi**2 * harm * T_osc * mu / s
    formula = smooth_osc + beta**4 * s**-1.5 / (4 * np.pi**2 * mu) * np.sum(
        harm**-0.5 * lam / np.sinh(lam)
        * np.cos(np.pi * harm * beta**2 / s - np.pi / 4))
    worst = max(worst, abs(measured - formula) / (amplitude * damping))
    largest = max(largest, abs(measured))
# tolerance: neglected derivatives of the slowly varying envelope, order b
assert worst < 0.05

# Printed numbers
bohr_kf = beta / alpha
density = bohr_kf**3 / (3 * np.pi**2)
r_s = (3 / (4 * np.pi * density))**(1 / 3)
critical = const.m_e**2 * const.c**2 / (const.e * const.hbar)
chi = alpha * np.arcsinh(beta) / (6 * np.pi**2)
chi_nr = alpha * beta / (6 * np.pi**2)
print(f"fine-structure constant alpha = {alpha:.9f}")
print(f"critical field (b = 1) = {critical:.4e} tesla")
print("Level sums; S = 6 pi^2 chi/alpha, T in mc^2, b dimensionless")
print("beta, T, b, S(levels), S(thermal integral), arcsinh, T^2 shift")
for r in rows:
    print(f"{r[0]:.2f} {r[1]:.4e} {r[2]:.4e} {r[3]:.7f} {r[4]:.7f} "
          f"{r[5]:.7f} {r[6]:.3e}")
print(f"beta = {k_small}: Pauli chi/alpha = {pauli:.6e}")
print(f"beta = {k_small}: Landau chi/alpha = {landau:.6e}")
print(f"beta = {k_small}: level-sum chi/alpha = {sum_small:.6e}")
print("Worked case beta = 1")
print(f"Fermi wave number = {bohr_kf:.3f} bohr^-1")
print(f"density = {density:.5e} bohr^-3")
print(f"Wigner-Seitz radius = {r_s:.6f} bohr")
print(f"chemical potential with rest energy = {mu:.6f} mc^2")
print(f"chi Gaussian = {chi:.6e} (dimensionless)")
print(f"chi SI = {4 * np.pi * chi:.6e} (dimensionless)")
print(f"nonrelativistic formula, Gaussian = {chi_nr:.6e}")
print(f"ratio to nonrelativistic formula = {chi / chi_nr:.6f}")
print(f"Finite-field check: T = {T} mc^2, b = {b}")
print(f"Omega without field = {omega_zero:.10f} mc^2 (mc/hbar)^3")
print(f"Omega with field    = {omega_field:.10f} mc^2 (mc/hbar)^3")
print(f"chi/alpha from their difference = "
      f"{-2 * (omega_field - omega_zero) / b**2:.7f}")
print(f"chi/alpha from thermal integral = {chi_T:.7f}")
print(f"chi/alpha at fixed density = {chi_fixed_n:.7f}")
print(f"mu shift at fixed density = {mu_b - mu:.4e} mc^2")
print(f"orbital part / total = {orbital / chi_T:.5f}")
print(f"spin part / total = {spin / chi_T:.5f}")
print("Oscillations, beta = 1")
print(f"T = 0, b = 0.019 to 0.021: largest |Omega_osc| = "
      f"{np.max(abs(residual)):.4e} mc^2 (mc/hbar)^3")
print(f"largest error of formula / largest value = {osc_error:.4f}")
print(f"b = {b_osc}: field = {b_osc * critical:.4e} tesla")
print(f"T = 0 first-harmonic amplitude of chi/alpha = {amplitude:.4f}")
print(f"smooth chi/alpha at T = {T_osc:.4e} mc^2: {smooth_osc:.6f}")
print(f"damping factor at this T = {damping:.5f}")
print(f"largest sampled |chi/alpha| at this T = {largest:.4f}")
print(f"largest error / damped amplitude = {worst:.4f}")
print("Table: beta, chi Gaussian, ratio to nonrel., ln(2 beta)/arcsinh")
for x in (0.01, 0.1, 0.5, 1.0, 3.0, 10.0, 100.0):
    s = np.arcsinh(x)
    tail = f"{np.log(2 * x) / s:.5f}" if x >= 1 else "-"
    print(f"{x:.2f} {alpha * s / (6 * np.pi**2):.5e} {s / x:.6f} {tail}")
print("finished without a failed check")
```

Running it gives:

```
fine-structure constant alpha = 0.007297353
critical field (b = 1) = 4.4140e+09 tesla
Level sums; S = 6 pi^2 chi/alpha, T in mc^2, b dimensionless
beta, T, b, S(levels), S(thermal integral), arcsinh, T^2 shift
0.02 1.1998e-05 1.2000e-05 0.0199686 0.0199686 0.0199987 -2.960e-05
0.10 2.9851e-04 3.0000e-04 0.0996843 0.0996843 0.0998341 -1.473e-04
1.00 2.1213e-02 3.0000e-02 0.8803148 0.8803148 0.8813736 -1.047e-03
3.00 8.5381e-02 2.7000e-01 1.8170100 1.8170317 1.8184465 -1.404e-03
beta = 0.02: Pauli chi/alpha = 5.066059e-04
beta = 0.02: Landau chi/alpha = -1.688686e-04
beta = 0.02: level-sum chi/alpha = 3.372066e-04
Worked case beta = 1
Fermi wave number = 137.036 bohr^-1
density = 8.69127e+04 bohr^-3
Wigner-Seitz radius = 0.014005 bohr
chemical potential with rest energy = 1.414214 mc^2
chi Gaussian = 1.086111e-04 (dimensionless)
chi SI = 1.364848e-03 (dimensionless)
nonrelativistic formula, Gaussian = 1.232294e-04
ratio to nonrelativistic formula = 0.881374
Finite-field check: T = 0.02 mc^2, b = 0.02
Omega without field = -0.0052866429 mc^2 (mc/hbar)^3
Omega with field    = -0.0052896164 mc^2 (mc/hbar)^3
chi/alpha from their difference = 0.0148676
chi/alpha from thermal integral = 0.0148678
chi/alpha at fixed density = 0.0148674
mu shift at fixed density = -2.3635e-05 mc^2
orbital part / total = -0.49999
spin part / total = 1.50002
Oscillations, beta = 1
T = 0, b = 0.019 to 0.021: largest |Omega_osc| = 1.2956e-07 mc^2 (mc/hbar)^3
largest error of formula / largest value = 0.0016
b = 0.005: field = 2.2070e+07 tesla
T = 0 first-harmonic amplitude of chi/alpha = 50.6606
smooth chi/alpha at T = 8.9556e-04 mc^2: 0.014884
damping factor at this T = 0.06738
largest sampled |chi/alpha| at this T = 3.5142
largest error / damped amplitude = 0.0126
Table: beta, chi Gaussian, ratio to nonrel., ln(2 beta)/arcsinh
0.01 1.23227e-06 0.999983 -
0.10 1.23025e-05 0.998341 -
0.50 5.92994e-05 0.962424 -
1.00 1.08611e-04 0.881374 0.78644
3.00 2.24086e-04 0.606149 0.98532
10.00 3.69469e-04 0.299822 0.99917
100.00 6.52912e-04 0.052983 1.00000
finished without a failed check
```
